# Why contact resistance times full metal area overestimates contact resistivity

Let a metal pad of length \(L\) and width \(W\) contact a thin conducting sheet, with current entering from one edge. The measured contact resistance \(R_c\), multiplied by the full overlap area, gives

\[
R_cWL=\rho_c\,F(\lambda),\qquad F(\lambda)=\lambda\coth\lambda,\qquad \lambda=\frac{L}{L_T},\qquad L_T=\sqrt{\frac{\rho_c}{R_s}} .
\]

Here \(\rho_c\) is the specific contact resistivity, \(R_s\) the sheet resistance under the metal and \(L_T\) the transfer length. Since \(F>1\) for every \(\lambda>0\), the product overestimates \(\rho_c\). For a contact much longer than \(L_T\), the overestimate is a factor close to \(L/L_T\).

## A counter-example

Take a gated monolayer MoS₂ channel at 300 K with rough typical parameters: sheet carrier density \(n=10^{13}\) cm⁻², mobility \(\mu=30\) cm²/Vs and \(\rho_c=5\times10^{-7}\) Ω cm². The pad is 1000 nm long and 1000 nm wide. The full-area recipe should return the chosen \(\rho_c\) if it is sound.

The sheet resistance and transfer length are

\[
R_s=\frac{1}{qn\mu}=20\,805\ \Omega\ \text{per square},\qquad
L_T=\sqrt{\frac{5\times10^{-7}\ \Omega\,\text{cm}^2}{20\,805\ \Omega}}=4.90\times10^{-6}\ \text{cm},
\]

so \(L_T\) is 49.0 nm and \(\lambda=1000/49.02=20.4\).

Let \(x\) run from the front edge, where current enters, into the contact. Let \(I(x)\) be the current still flowing in the sheet and \(V(x)\) the sheet potential relative to the metal, which is taken as an equipotential. A strip of sheet of length \(dx\) has resistance \(R_s\,dx/W\), and the interface above it has conductance \(W\,dx/\rho_c\). Ohm's law along the sheet and conservation of charge give

\[
\frac{dV}{dx}=-\frac{R_s}{W}I,\qquad \frac{dI}{dx}=-\frac{W}{\rho_c}V. \tag{1}
\]

Both signs are negative because the potential falls in the direction of the current, and the sheet loses the current that passes into the metal.

For this long pad, try \(I=I_0e^{-x/L_T}\). The second equation gives

\[
V=-\frac{\rho_c}{W}\frac{dI}{dx}=\frac{\rho_c}{WL_T}I_0e^{-x/L_T}.
\]

Substitution in the first equation requires \(\rho_c/(WL_T^2)=R_s/W\), which is the definition of \(L_T\). At the far edge, where the current must vanish, this trial solution leaves only a fraction \(e^{-20.4}\), about \(10^{-9}\), of it, so the finite length may be ignored here. The contact resistance is the front voltage divided by the injected current:

\[
R_c=\frac{V(0)}{I_0}=\frac{\rho_c}{WL_T}=\frac{\sqrt{\rho_cR_s}}{W}
=\frac{0.1020\ \Omega\,\text{cm}}{10^{-4}\ \text{cm}}=1020\ \Omega .
\]

Multiplication by the full area gives

\[
R_cWL=1020\ \Omega\times10^{-4}\ \text{cm}\times10^{-4}\ \text{cm}
=1.02\times10^{-5}\ \Omega\,\text{cm}^2 .
\]

This is 20.4 times the resistivity with which the calculation began. The current explains why: a fraction \(1-e^{-1}=63.2\%\) enters the metal within one transfer length of the front, and 95.0% within three. Most of the pad is nearly idle, yet the recipe counts all of its area.

Doubling the pad length to 2000 nm, with everything else fixed, leaves \(R_c\) at 1020 Ω but doubles the product to \(2.04\times10^{-5}\) Ω cm². A property of the interface cannot depend in this way on how much idle metal is added.

## The general statement and its proof

The result stated at the beginning holds for steady current, a linear and uniform interface, a uniform sheet under the metal, an equipotential metal, equal contact and channel widths, and no current leaving past the far edge. The resistance \(R_c\) must already be free of channel and lead resistance. One way to obtain it is to measure devices with identical contacts and different channel lengths \(d\). Their total resistance is \(2R_c+R_{\rm ch}d/W\), where \(R_{\rm ch}\) is the channel sheet resistance, so extrapolation to \(d=0\) gives \(2R_c\). This removes only the part that scales with \(d\). Lead resistance, or a junction resistance at the contact edge, stays in the intercept and must be removed separately; in the long-pad example an extra 50 Ω per contact would raise the extracted \(\rho_c\) by 10%.

To treat any length, differentiate the second equation in (1) and insert the first:

\[
\frac{d^2I}{dx^2}=-\frac{W}{\rho_c}\frac{dV}{dx}
=\frac{R_s}{\rho_c}I=\frac{I}{L_T^2}.
\]

The general solution can be written

\[
I(x)=A\sinh\frac{L-x}{L_T}+B\cosh\frac{L-x}{L_T}.
\]

No current passes the far edge, so \(I(L)=0\) and \(B=0\). The condition \(I(0)=I_0\) gives \(A=I_0/\sinh\lambda\). Therefore

\[
I(x)=I_0\frac{\sinh[(L-x)/L_T]}{\sinh\lambda}.
\]

The derivative of the numerator contributes \(-1/L_T\), which cancels the minus sign in \(V=-(\rho_c/W)\,dI/dx\):

\[
V(x)=\frac{\rho_cI_0}{WL_T}\frac{\cosh[(L-x)/L_T]}{\sinh\lambda}. \tag{2}
\]

At \(x=0\),

\[
R_c=\frac{V(0)}{I_0}=\frac{\rho_c}{WL_T}\coth\lambda. \tag{3}
\]

Multiplying by \(WL\) and using \(L/L_T=\lambda\) gives \(R_cWL=\rho_c\lambda\coth\lambda\), as claimed.

This result was tested against a resistor ladder of 4000 cells solved from Kirchhoff's laws, without the hyperbolic solution. For seven values of \(\lambda\) from 0.1 to 10, the two values of \(F\) agreed within a relative tolerance of \(3\times10^{-5}\).

### Where the recipe goes wrong

Integrate the second equation in (1) over the whole contact. The sheet current drops from \(I_0\) to zero, so

\[
I_0=\frac{W}{\rho_c}\int_0^L V\,dx=\frac{WL}{\rho_c}\langle V\rangle,
\qquad\text{or}\qquad
\rho_c=WL\frac{\langle V\rangle}{I_0},
\]

where \(\langle V\rangle\) is the mean voltage across the interface. The full area is therefore legitimate when paired with the mean voltage. The measured \(R_c\) contains the front voltage instead, and

\[
\frac{R_cWL}{\rho_c}=\frac{V(0)}{\langle V\rangle}=F .
\]

In the example at 10 µA, the front voltage is 10.2 mV and the mean is 0.500 mV, which again gives 20.4.

The voltage is uneven because the sheet resists lateral flow. If the sheet resistance of the same 1000 nm contact is divided by 10 000, with \(\rho_c\) and the geometry held fixed, \(L_T\) grows a hundredfold and \(\lambda\) falls to 0.204. The ladder then gives \(F=1.0138\). The error has nearly vanished although the metal area is unchanged.

### Short and long contacts

For small \(\lambda\), expand the hyperbolic functions:

\[
F=\lambda\frac{\cosh\lambda}{\sinh\lambda}
\simeq\frac{1+\lambda^2/2}{1+\lambda^2/6}
\simeq1+\frac{\lambda^2}{3}.
\]

Dividing \(\rho_cF\) by \(WL\), and using \(\rho_c\lambda^2=R_sL^2\), gives the corresponding resistance:

\[
R_c\simeq\frac{\rho_c}{WL}+\frac{R_sL}{3W}.
\]

The first term is the resistance of a uniformly used interface. The second is the leading contribution of the sheet under it. The full-area recipe is accurate when this second term is relatively small.

For large \(\lambda\), \(\coth\lambda\to1\), so \(F\to\lambda\) and \(R_c\to\sqrt{\rho_cR_s}/W\). The area that then converts \(R_c\) to \(\rho_c\) is \(WL_T\), since (3) gives \(R_cWL_T=\rho_c\coth\lambda\). At \(\lambda=2\) this replacement is already within 4% of \(\rho_c\).

Two upper bounds cover the range between these limits. First,

\[
F-\lambda=\lambda(\coth\lambda-1)=\frac{2\lambda}{e^{2\lambda}-1}<1,
\]

because \(e^{2\lambda}>1+2\lambda\). Second, define \(g=(1+\lambda^2/3)\sinh\lambda-\lambda\cosh\lambda\). Then \(g(0)=0\), and

\[
g'=\frac{\lambda}{3}\left(\lambda\cosh\lambda-\sinh\lambda\right)>0,
\]

because \(\tanh\lambda<\lambda\). Hence \(g>0\), and division by \(\sinh\lambda\) gives \(F<1+\lambda^2/3\). The inequalities \(\tanh\lambda<\lambda\) and \(\tanh\lambda<1\) also give \(F>1\) and \(F>\lambda\). Together,

\[
\max(1,\lambda)<F<\min\left(1+\lambda,\;1+\frac{\lambda^2}{3}\right),\qquad \lambda>0.
\]

For the MoS₂ parameters, changing only the contact length gives:

| \(L\) (nm) | \(R_c\) (Ω) | \(R_cWL\) (Ω cm²) | \(F\) |
|---|---|---|---|
| 20 | 2637 | \(5.27\times10^{-7}\) | 1.05 |
| 50 | 1325 | \(6.62\times10^{-7}\) | 1.32 |
| 100 | 1055 | \(1.06\times10^{-6}\) | 2.11 |
| 200 | 1021 | \(2.04\times10^{-6}\) | 4.08 |
| 1000 | 1020 | \(1.02\times10^{-5}\) | 20.4 |

The overestimate reaches 10% at \(\lambda=0.553\), here 27 nm. A 50 nm contact is about one transfer length long and already gives an error of about 32%.

## Extracting the resistivity correctly

If \(R_s\) under the metal is known, divide (3) by \(R_sL/W\). Since \(\rho_c=R_sL_T^2\),

\[
\frac{R_cW}{R_sL}=\frac{L_T}{L}\coth\lambda=\frac{\coth\lambda}{\lambda}. \tag{4}
\]

Both \(\coth\lambda\) and \(1/\lambda\) are positive and decreasing, so their product falls steadily from infinity to zero. A positive measured left side therefore fixes one value of \(\lambda\), and then \(\rho_c=R_sL^2/\lambda^2\). For a long contact this reduces to

\[
\rho_c=\frac{(R_cW)^2}{R_s}
=\frac{(0.1020\ \Omega\,\text{cm})^2}{20\,805\ \Omega}
=5.00\times10^{-7}\ \Omega\,\text{cm}^2 .
\]

The pad length has disappeared, as it should. The square has a price: for a long contact a small relative error in \(R_c\) is doubled in \(\rho_c\), while a relative error in \(R_s\) enters once with the opposite sign. Shorter contacts are less sensitive: the two factors are 1.76 and \(-0.76\) at 100 nm, and 1.05 and \(-0.05\) at 20 nm.

If \(R_s\) under the metal is unknown, a voltage probe at the far end of the sheet supplies a second equation. With no current drawn by the probe, (2) gives the end resistance

\[
R_e=\frac{V(L)}{I_0}=\frac{\rho_c}{WL_T\sinh\lambda},
\qquad \frac{R_c}{R_e}=\cosh\lambda .
\]

For the 100 nm contact, \(R_c=1055.0\) Ω and \(R_e=269.8\) Ω. Their ratio is 3.91, so \(\lambda=2.04\) and \(F=2.11\). Dividing the full-area product by this factor gives

\[
\rho_c=\frac{1.055\times10^{-6}}{2.110}\ \Omega\,\text{cm}^2=5.00\times10^{-7}\ \Omega\,\text{cm}^2 .
\]

For the 1000 nm contact the model's end resistance is \(2.8\times10^{-6}\) Ω. At 10 µA this is a signal of 28 pV, far too small for a practical extraction. The method needs a contact short enough for the end voltage to be measured.

## The model beside a real device

The chosen parameters give \(R_cW\approx1.0\) kΩ µm, a fairly good contact to monolayer MoS₂ but not the best achieved. Real contact resistivities vary by orders of magnitude with metal and processing, so \(L_T\) should be determined for the device in hand. One assumption that can spoil the extraction even at low current is that the sheet under the metal equals the open channel. Metal can dope or damage the layer beneath it. With \(\rho_c\) held fixed, halving or doubling the sheet resistance under the metal changes \(F\) for the 1000 nm pad from 20.4 to 14.4 or 28.8. Using the channel value in (4) then returns 0.5 or 2.0 times the true \(\rho_c\).

At higher current the interface may cease to be linear. As an illustration, assume an interface current density \(J=(V_T/\rho_c)\sinh(V/V_T)\), where \(V_T=kT/q=25.85\) mV and \(\rho_c\) is now the low-voltage value. The second equation in (1) becomes \(dI/dx=-WJ\). Dividing it by the first gives \(I\,dI=(W^2/R_s)J\,dV\). For a long contact, \(I\) and \(V\) both vanish at the far end, so integration gives

\[
\frac{I_0^2}{2}=\frac{W^2V_T^2}{R_s\rho_c}
\left[\cosh\frac{V(0)}{V_T}-1\right]
=\frac{2W^2V_T^2}{R_s\rho_c}\sinh^2\frac{V(0)}{2V_T}.
\]

Take the positive root and write \(R_c=\sqrt{\rho_cR_s}/W\) for the low-current resistance:

\[
V(0)=2V_T\,\operatorname{arsinh}\frac{I_0R_c}{2V_T}.
\]

At 10 µA the front voltage is 0.6% below the linear value. At 100 µA it is 74 mV instead of 102 mV, a reduction of 27%, if the contact is held at 300 K. Self-heating is neglected here, although a rough local estimate, with heat flowing only straight down through a 10 nm SiO₂ gate oxide, gives some tens of kelvin at the front edge at this current. Heat spreading in the metal can make the rise much smaller. With \(R_c\) taken as \(V(0)/I_0\), the long-contact formula would then return \(0.726^2=0.53\) times the low-voltage \(\rho_c\); with the differential resistance \(dV(0)/dI_0\) at the same bias it would return 0.20 times. Within this assumed law, the remedy is to measure at a front voltage well below \(V_T\).

Further estimates for the 1000 nm pad are these:

- A 50 nm metal film of rough resistivity \(3\times10^{-8}\) Ω m has an end-to-end resistance of 0.60 Ω, small beside 1020 Ω.
- Direct injection at the front edge, represented by an extra interface strip 0.65 nm long, lowers \(R_c\) by 1.3%.
- The zero-temperature ballistic limit is about 18 Ω per contact, some 2% of \(R_c\).
- The nominal mean free path is about 1 nm, much shorter than \(L_T\). Its product with the Fermi wavenumber is 0.62, however, so the picture of free flight between collisions is itself doubtful. The sheet resistance is best read as an empirical quantity.

The ballistic and mean-free-path figures assume a degenerate electron gas. With a zero-temperature Fermi energy of only \(0.93\,kT\), they are only order-of-magnitude estimates.

For a 10 nm SiO₂ gate oxide at 10 µA, the estimated self-heating is below 1 K. Through the oxide capacitance alone the front voltage would change the carrier density by about 0.2%, but under the pad the sheet couples much more strongly to the metal itself. For an assumed vacuum gap of 0.3 to 0.5 nm, in series with the quantum capacitance of the sheet, the change is 1 to 2%, which shifts \(R_c\) by less than 1% at 10 µA and by 4 to 8% at 100 µA. The lateral field at the front is 0.002 MV/cm. The gate-oxide field, 4.6 MV/cm, is high but below the rough breakdown field of 10 MV/cm.

## Numbers as computed

```
sheet density 1.0e+13 cm^-2
mobility 30 cm2/Vs
true contact resistivity 5.00e-07 ohm cm2
contact width 1000 nm
temperature 300 K
sheet resistance 20805 ohm per square
transfer length 49.02 nm
universal: L/L_T, F from formula, F from ladder
  0.1  1.0033  1.0033
  0.5  1.0820  1.0820
  1.0  1.3130  1.3130
  2.0  2.0746  2.0746
  3.0  3.0149  3.0149
  5.0  5.0005  5.0005
  10.0  10.0000  10.0000
10% error at L/L_T = 0.553, L = 27.1 nm
device: L (nm), L/L_T, R_c (ohm), R_c*W*L (ohm cm2), F
  20  0.408  2637.2  5.274e-07  1.055
  50  1.020  1324.9  6.624e-07  1.325
  100  2.040  1055.0  1.055e-06  2.110
  200  4.080  1020.5  2.041e-06  4.082
  500  10.199  1019.9  5.100e-06  10.199
  1000  20.399  1019.9  1.020e-05  20.399
  2000  40.797  1019.9  2.040e-05  40.798
current collected within 1 L_T: 63.2 %
current collected within 3 L_T: 95.0 %
F of main contact with sheet resistance/10000: 1.0138
extracted resistivity with known sheet resistance:
  L = 20 nm: 5.0000e-07 ohm cm2
  L = 100 nm: 5.0000e-07 ohm cm2
  L = 1000 nm: 5.0000e-07 ohm cm2
long-contact formula, L = 1000 nm: 5.0000e-07 ohm cm2
L = 100 nm: front 1055.0 ohm, end 269.8 ohm
  gives L/L_T = 2.040, rho_c = 5.0000e-07 ohm cm2
end resistance for L = 1000 nm: 2.8e-06 ohm
sheet under metal/channel, F, extracted/true rho_c (channel value used):
  0.5  14.42  0.500
  2.0  28.85  2.000
thermal voltage 25.85 mV
at 10 uA: front voltage linear 10.20 mV, sinh law 10.13 mV, ratio 0.994
at 100 uA: front voltage linear 101.99 mV, sinh law 74.01 mV, ratio 0.726
mean interface voltage at 10 uA: 0.500 mV
metal end-to-end resistance (50 nm film): 0.60 ohm
R_c reduction by 0.65 nm edge strip: 1.3 %
ballistic limit per contact: 18.1 ohm
mean free path 1.11 nm, times k_F: 0.62
zero-temperature Fermi energy/kT: 0.93
density change along contact (10 nm SiO2): 0.22 %
gate-oxide field: 4.64 MV/cm
lateral field at front: 0.00208 MV/cm
self-heating at front edge: 0.45 K
```
